\section*{Resonator parameters from the image band of a ladder filter}

\subsection*{Data}
We model an aluminium nitride ladder near 1.9 GHz as an infinite lossless chain of identical cells. The following readings were made for this exercise:
\begin{itemize}
\item notches (attenuation poles) at $f_a$ = 1851.3 MHz and $f_b$ = 1948.9 MHz;
\item passband edges at $f_1$ = 1861.1 MHz and $f_2$ = 1939.0 MHz;
\item an attenuation of 12.5 dB per cell at $f_t$ = 2100 MHz.
\end{itemize}
Each notch and edge has standard error $\sigma$ = 0.2 MHz, and the attenuation has 0.1 dB. The errors are independent, and $f_t$ is taken as error-free. We seek the centre frequency, the resonance spacing and the capacitance ratio.

\subsection*{Forward model}
With time dependence $e^{j\omega t}$ and $\omega=2\pi f$, a static capacitance $C$ in parallel with a lossless series $LC$ branch has admittance
\begin{equation}
j\omega C\,\frac{f^2-f_p^2}{f^2-f_s^2},
\end{equation}
where $f_s$ is the resonance and $f_p$ the antiresonance. Series resonators ($C_s$, impedance $Z$) and shunt resonators ($C_p$, admittance $Y$) share the spacing $D=f_p-f_s$. The shunt $f_p$ and the series $f_s$ coincide at $f_0$. With $x=f-f_0$ and $r=C_p/C_s$,
\begin{equation}\label{eq:zy}
ZY=\frac{r x^2}{x^2-D^2}\left[1-\frac{D^2}{(f+f_0)^2}\right]^{-1}.
\end{equation}
We take $D\ll f_0$ and set the bracket to one.

The symmetric cell $Z/2$, $Y$, $Z/2$ has a transfer matrix with unit determinant and half-trace $1+ZY/2$. Its eigenvalues $e^{\pm\gamma}$ define the image propagation constant, so
\begin{equation}\label{eq:gamma}
\cosh\gamma=1+\frac{ZY}{2},\qquad \sinh^2\frac{\gamma}{2}=\frac{ZY}{4}.
\end{equation}
Waves pass unattenuated where $-4\le ZY\le0$, that is, where $rx^2\le4(D^2-x^2)$. The image passband therefore has full width
\begin{equation}\label{eq:band}
B=\frac{2D}{\sqrt{1+C_p/(4C_s)}}.
\end{equation}
The notches lie at $x=\pm D$, where $ZY$ diverges.

\subsection*{Inversion}
With $W=f_b-f_a$ and $B=f_2-f_1$,
\begin{equation}
f_0=\frac{f_a+f_b}{2},\qquad D=\frac{W}{2},\qquad r=4\left(\frac{W^2}{B^2}-1\right).
\end{equation}
The model's parameters are $f_0$ = 1900.1 MHz, $D$ = 48.8 MHz and $r$ = 2.28. With these values, restoring the bracket in \eqref{eq:zy} narrows the band of 77.9 MHz by 2.3 kHz. Scaling both capacitances together leaves $ZY$ unchanged, so the data fix their ratio but neither one separately.

\subsection*{Error propagation}
As half-sum and half-difference of equally uncertain readings, $f_0$ and $D$ are uncorrelated, each with standard error $\sigma/\sqrt2$ = 0.14 MHz. To first order,
\begin{equation}
\delta r=2(r+4)\left(\frac{\delta W}{W}-\frac{\delta B}{B}\right).
\end{equation}
A relative error in $W/B$ thus enters $\delta r/r$ multiplied by $2(1+4/r)$ = 5.5, whereas a common frequency offset or scale error cancels. Since $W$ and $B$ are independent, each with variance $2\sigma^2$,
\begin{equation}
\sigma_r=2\sqrt2\,(r+4)\,\sigma\sqrt{W^{-2}+B^{-2}},
\end{equation}
which gives $\sigma_r$ = 0.06.

\subsection*{Cross-check from the stopband}
For $|x|>D$, $\gamma$ is the real attenuation $\alpha$ per cell in nepers, equal to the decibel value times $(\ln10)/20$. At $x=f_t-f_0$, equation \eqref{eq:gamma} gives a second estimate and its first-order error:
\begin{equation}
r'=4\sinh^2\frac{\alpha}{2}\left(1-\frac{D^2}{x^2}\right),
\end{equation}
\begin{equation}
\frac{\delta r'}{r'}=\coth\frac{\alpha}{2}\,\delta\alpha-\frac{2D^2}{x^2-D^2}\left(\frac{\delta f_0}{x}+\frac{\delta D}{D}\right).
\end{equation}
Adding the three uncorrelated contributions in quadrature yields $r'$ = 2.31 $\pm$ 0.04. The two estimates differ by 0.03, less than either standard error, so one capacitance ratio accounts for both the bandwidth \eqref{eq:band} and the stopband attenuation.